## Appendix A. Nonlocal transport and the penetration length of radicals in a pore

### A.1 Premises and the local result

A straight cylindrical pore of radius $r$ and diameter $d=2r$ occupies $x>0$. At $x=0$ it opens onto a gas in which the radicals have density $n_0$, an isotropic Maxwellian velocity distribution and mean speed $\bar v$. They enter with the flux density $\nu_0=n_0\bar v/4$ and a cosine distribution of directions. Inside the pore they fly from wall to wall without gas-phase collisions, and no new radicals are created. At each wall hit a radical recombines with a probability $g$, where $0<g<1$, that is independent of position and flux. Otherwise it is re-emitted from the same point, with the cosine law and at the gas temperature. The state is steady, and $\nu(x)$ denotes the number of radicals striking unit wall area per unit time.

The diffusion treatment adds the assumption of **locality**: the density $n(x)$ changes so little over one flight that the transport at $x$ is fixed by the density and its gradient at that same $x$. This assumption enters at three points.

1. The axial flux density is written as $-D_K\,dn/dx$, with the Knudsen coefficient $D_K=\tfrac23 r\bar v$.
2. The wall flux is given its equilibrium form, $\nu=n\bar v/4$.
3. The density at the mouth is set equal to that of the outside gas, $n(0)=n_0$.

The particle balance of a thin slice is then $\pi r^2D_K\,n''=2\pi r\,g\,n\bar v/4$. Its bounded solution is

$$
\frac{n(x)}{n_0}=\frac{\nu(x)}{\nu_0}=e^{-x/L},\qquad L=\sqrt{\frac{2rD_K}{g\bar v}}=\frac{2r}{\sqrt{3g}} . \tag{A.1}
$$

The mean speed cancels, so at fixed $g$ the length $L$ depends neither on temperature nor on the radical mass.

In what follows locality is dropped and the other premises are kept. The profile need not then be exponential, so the penetration length has to be defined without reference to its shape. Two definitions are used:

$$
\Lambda=\frac{1}{\nu_0}\int_0^\infty\nu\,dx,\qquad \langle x\rangle=\frac{\int_0^\infty x\,\nu\,dx}{\int_0^\infty\nu\,dx}. \tag{A.2}
$$

The integral length $\Lambda$ is the length of wall that would consume the same number of radicals if it were exposed to the full flux $\nu_0$. The fraction of the entering radicals that recombine in the pore is therefore $\eta=2g\Lambda/r$. The length $\langle x\rangle$ is the mean depth at which they recombine. For the profile (A.1) both lengths equal $L$.

### A.2 Transport without locality

Let $X=x/d$ and $\psi(X)=\nu/\nu_0$. The fraction of the entering radicals that reach depth $X$ without touching the wall is the view factor between two coaxial disks of the pore's diameter,

$$
h(X)=\left(\sqrt{1+X^2}-X\right)^2 .
$$

A fraction $-h'(X)\,dX$ first hits the wall between $X$ and $X+dX$. The area of this ring is $4\,dX$ times that of the mouth, so the direct wall flux in units of $\nu_0$ is

$$
s(X)=-\frac{h'(X)}{4}=\frac{h(X)}{2\sqrt{1+X^2}} . \tag{A.3}
$$

By the reciprocity of view factors, $s(X)$ is also the probability that a radical emitted from the wall crosses the section lying a distance $X$ away on a given side. The axial displacement $Y$ in one flight, in units of $d$, thus has the even probability density

$$
f(Y)=-s'(|Y|)=1-\frac{|Y|\,(2Y^2+3)}{2\,(1+Y^2)^{3/2}} . \tag{A.4}
$$

It is normalised because $s(0)=1/2$. Its variance is $2/3$, and at large $|Y|$ it falls as $3/(8Y^4)$.

Every radical that strikes the wall comes either from the mouth or from an earlier hit that it survived. With the survival probability $z=1-g$, this gives

$$
\psi(X)=s(X)+z\int_0^\infty f(X-X')\,\psi(X')\,dX' . \tag{A.5}
$$

Since $z<1$ and $f$ is normalised, the integral operator is a contraction, and (A.5) has a unique bounded solution. The equation contains no speed. At fixed $g$, independence of temperature and mass therefore survives the removal of locality.

To find what Fick's law leaves out, take the Fourier transform $\hat f(q)=\int f(Y)e^{iqY}dY$. Two integrations by parts, with $f=h''/4$ for $Y>0$ and $h'(0)=-2$, give

$$
\hat f(q)=1-\frac{q^2}{3}\,w(q),\qquad w(q)=\frac32\int_0^\infty h(X)\cos qX\,dX .
$$

For $q>0$ write the cosine as the real part of $e^{iqX}$ and turn the path onto the imaginary axis, $X=iy$. This is allowed because $h$ is analytic in the first quadrant and decays there as $1/(4X^2)$. The imaginary part of $h(iy)$ is $-2y\sqrt{1-y^2}$ for $y<1$ and zero for $y>1$. Hence

$$
w(q)=3\int_0^1 y\sqrt{1-y^2}\;e^{-|q|y}\,dy=1-a|q|+O(q^2),\qquad a=\frac{3\pi}{16}. \tag{A.6}
$$

The function $w$ decreases from 1 at $q=0$ and behaves as $3/q^2$ at large $q$.

In a pore without ends, the operator in (A.5) that acts on $\psi$ would multiply each Fourier component by $1-z\hat f=g+zq^2w/3$. Putting $w=1$ and $z=1$ in the last term, and replacing $q^2$ by $-d^2/dX^2$, gives $\psi''=3g\psi$, whose decay length is $L$. Fick's law with the coefficient $D_K$ thus amounts to setting $w=1$. The profile (A.1) has the characteristic wavenumber $q=\sqrt{3g}$. There $w$ departs from 1 at order $\sqrt g$, whereas $z$ departs from 1 at order $g$.

### A.3 Moments of the wall flux

Equation (A.5) can be mapped onto a random walk. Let the walk start at zero and take independent steps with density $f$. Before each step it stops for good with probability $g$. Denote its position after $j$ steps by $S_j$ and the largest position it reaches, the start included, by $M$.

The event $M>X$, with $X\ge0$, requires that a first step $Y$ be taken, which has probability $z$. Either this step already exceeds $X$, with probability $s(X)$, or the rest of the walk has a maximum above $X-Y$. The probability $P(M>X)$ therefore obeys (A.5) with the source $zs$ in place of $s$. By uniqueness,

$$
z\,\psi(X)=P(M>X). \tag{A.7}
$$

Spitzer's identity holds for independent, identically distributed steps and $0<z<1$. For a walk stopped in this way it reads

$$
\ln \mathrm E\!\left[e^{-pM}\right]=\sum_{j=1}^\infty\frac{z^j}{j}\left(\mathrm E\!\left[e^{-pS_j^+}\right]-1\right),\qquad p\ge0, \tag{A.8}
$$

where $\mathrm E$ is the expectation value and $S_j^+=\max(S_j,0)$ refers to the unstopped walk. Three results follow from it.

**Flux at the mouth.** As $p\to\infty$, each expectation value on the right tends to $1/2$, because $S_j$ has a symmetric density. Then $P(M=0)=\sqrt g$, and (A.7) gives

$$
\psi(0)=\frac{1-\sqrt g}{1-g}=\frac{1}{1+\sqrt g}. \tag{A.9}
$$

**Variance of $M$.** The terms of order $p^2$ give the variance as $\sum_j z^j\,\mathrm E[(S_j^+)^2]/j$. By symmetry $\mathrm E[(S_j^+)^2]$ is half the variance $2j/3$ of $S_j$. The sum is geometric, and its value is

$$
\lambda^2\equiv\operatorname{Var}M=\frac{z}{3g},\qquad\text{so that}\qquad \lambda=\frac Ld\sqrt{1-g}. \tag{A.10}
$$

**Mean of $M$.** The terms of order $p$ give $m\equiv\mathrm E[M]=\sum_j z^j\,\mathrm E[S_j^+]/j$. The representation $|S|=(2/\pi)\int_0^\infty(1-\cos qS)\,q^{-2}dq$ and the symmetry of the walk yield

$$
\mathrm E[S_j^+]=\frac1\pi\int_0^\infty\frac{1-\hat f(q)^j}{q^2}\,dq .
$$

All terms are non-negative, so the sum may be taken under the integral. It equals $\ln[(1-z\hat f)/(1-z)]$, and therefore

$$
m=\frac1\pi\int_0^\infty\frac{\ln\!\left[1+\lambda^2q^2w(q)\right]}{q^2}\,dq . \tag{A.11}
$$

For $w=1$ this integral equals $\lambda$. Since $w<1$ for $q>0$, nonlocal transport makes $m$ smaller than $\lambda$.

The integrals of $P(M>X)$ and of $X\,P(M>X)$ over $X>0$ are $m$ and $(\lambda^2+m^2)/2$. The two lengths (A.2) are then

$$
\Lambda=\frac{m\,d}{1-g},\qquad \langle x\rangle=d\left[\lambda+\frac{(\lambda-m)^2}{2m}\right]. \tag{A.12}
$$

Equations (A.9)–(A.12) hold for every $0<g<1$ under the premises of the first paragraph of Section A.1.

### A.4 The first correction

Small $g$ means large $\lambda$. Subtracting from (A.11) its value for $w=1$ gives

$$
\pi(m-\lambda)=\int_0^\infty\frac{dq}{q^2}\,\ln\frac{1+\lambda^2q^2w}{1+\lambda^2q^2}.
$$

Split the range at a point $q_1$ with $1/\lambda\ll q_1\ll1$. Below $q_1$, the expansion (A.6) turns the logarithm into $-aq\,\lambda^2q^2/(1+\lambda^2q^2)+O(q^2)$. This part contributes

$$
-\frac a2\ln\!\left(1+\lambda^2q_1^2\right)+O(q_1)=-a\ln(\lambda q_1)+O(q_1)+O\!\left(\frac{1}{\lambda^2q_1^2}\right).
$$

Above $q_1$, the logarithm exceeds $\ln w$ by at most $(1/w-1)/(\lambda^2q^2)$. The factor $1/w-1$ behaves as $aq$ at small $q$ and as $q^2/3$ at large $q$, so replacing the logarithm by $\ln w$ changes the integral by $O(1/\lambda^2q_1^2)$. What remains is

$$
\int_{q_1}^\infty\frac{\ln w}{q^2}\,dq=a\ln q_1-\pi C+O(q_1),
$$

with the constant

$$
C=-\frac1\pi\left[\int_0^1\frac{\ln w+aq}{q^2}\,dq+\int_1^\infty\frac{\ln w}{q^2}\,dq\right]. \tag{A.13}
$$

Quadrature with (A.6) gives $C$ = 0.524.

The terms in $\ln q_1$ cancel between the two parts. With the choice $q_1=\lambda^{-1/2}$, all the remainders vanish as $\lambda\to\infty$. Since $a/\pi=3/16$,

$$
m=\lambda-\frac{3}{16}\ln\lambda-C+o(1).
$$

The factors $1-g$ in (A.10) and (A.12) change $\Lambda/d$ by an amount of order $\sqrt g$, which belongs to the remainder. The penetration length with its first correction is thus

$$
\Lambda=L-r\left[\frac38\ln\frac{L}{2r}+2C\right]+o(r),
$$

and the relative shortening $\varepsilon=1-\Lambda/L$ is

$$
\varepsilon=\sqrt{3g}\left[\frac{3}{32}\ln\frac{1}{3g}+C\right]+o\!\left(\sqrt g\right),\qquad g\to0. \tag{A.14}
$$

The logarithm is collected from wavenumbers between $1/\lambda$ and 1, that is, from axial distances between the pore diameter and $L$. Its coefficient is set by the term $a|q|$ in (A.6), which is the transform of the $Y^{-4}$ tail of the flight distribution.

The mean depth behaves differently. In (A.12) the difference $\lambda-m$ enters $\langle x\rangle$ quadratically, so $\langle x\rangle/L-1$ is of order $g\ln^2g$ and has no term of order $\sqrt g$.

### A.5 Size of the correction for nitrogen atoms

Take nitrogen atoms from an ammonia plasma with $g$ = 0.0005, and a model pore with an assumed radius of 1 nm. The lengths in nanometres below belong to this model pore and scale with $r$. The percentages depend on $g$ alone.

The local result (A.1) is $L$ = 51.6 nm. The first correction (A.14) shortens the integral length by 4.39 %, of which the logarithm supplies 2.36 and the constant 2.03 percentage points. The full integral (A.11) gives $\Lambda$ = 49.4 nm, which is 2.25 nm or 4.36 % below $L$. This relative change is 87 times $g$. The fraction $\eta$ of the entering atoms that recombine in the pore falls from the local value of 5.16 % to 4.94 %.

The table compares (A.14) with the full integral at this loss probability and at values ten times smaller and larger. In each row the two values of $\varepsilon$, taken as fractions, differ by less than $g$.

| $g$ | $L/r$ | $\varepsilon$ from (A.14), % | $\varepsilon$ from (A.11) and (A.12), % |
|---|---|---|---|
| 0.00005 | 163 | 1.65 | 1.65 |
| 0.0005 | 51.6 | 4.39 | 4.36 |
| 0.005 | 16.3 | 11.2 | 11.0 |

For the nitrogen atoms, about half of the shortening comes from the reduced flux at the mouth, which by (A.9) lies 2.19 % below $\nu_0$. If the integral length is referred to $\nu(0)$ instead of $\nu_0$, it becomes $\Lambda/\psi(0)$ = 50.5 nm, still 2.22 % below $L$. The mean depth of recombination, in contrast, lies 0.076 % above $L$. A single exponential of any amplitude and decay length would make $\Lambda/\psi(0)$ and $\langle x\rangle$ equal, so the correction cannot be absorbed into a new decay length.

The departure from an exponential also shows at great depth. The integral in (A.5) is non-negative, so $\psi\ge s$, and by (A.3) $s$ falls as $1/(8X^3)$. For $g$ = 0.0005, the direct flux $s$ equals $e^{-x/L}$ at $x/L$ = 21.0, a depth of 1080 nm in the model pore. Because $|d\ln s/dX|<3/X$, the ratio of $s$ to the exponential increases for all $x>3L$. Beyond the crossing, the atoms that arrive straight from the mouth therefore deliver more flux to the wall than the whole of the local profile (A.1).